# How far apart can support-pillar rows be before oxide tiers stick together on drying?

I am laying out a wide staircase region of a three-dimensional flash array. During gate replacement the sacrificial nitride is removed, and the oxide tiers are then held by sparse rows of support pillars. Rinse liquid sits in the slots where the nitride was. When it dries, I am worried that two neighbouring tiers will be pulled into contact.

Each tier has thickness $t$, Young's modulus $E$ and Poisson ratio $\nu$. The empty slot has height $g$, and the clear distance between pillar rows is $L$. The liquid has surface tension $S$ and contact angle $\theta$ on the oxide. What is the largest safe $L$, and where does its numerical factor come from when both tiers can bend?

---

## Answer

For two identical flexible tiers, in the lumped strip model set out below, a stable open state exists if

$$
\boxed{L^4<L_c^4=\frac{2Et^3g^2}{(1-\nu^2)\,S\cos\theta}}
$$

The derivation finds the capillary pull at a given gap, then the bending at a given pull, and finally the condition under which the two can balance.

### 1. Premises

Let $x$ run across the span from one pillar row to the next, $y$ along the rows, and $z$ vertically.

1. **Strip.** Each pillar row acts as a continuous clamp. The deflection $w(x)$ does not depend on $y$, and both $w$ and $w'$ vanish at $x=0$ and $x=L$. The section considered lies away from the step edges of the staircase.
2. **Thin elastic tiers.** The tiers are isotropic and linearly elastic, with $t\ll L$ and small slopes. They carry no axial force or residual stress, and gravity is left out.
3. **Liquid in one slot.** Liquid fills the slot between the two tiers across the whole span. Gas at one common pressure touches their outer faces. The liquid pressure is uniform, and $0\le\theta<90^\circ$.
4. **Lumped gap.** The meniscus pressure is that of two parallel plates separated by the midspan gap $h$. Forces localised at the contact lines are left out.
5. **Overdamped motion.** The tiers start flat, inertia is left out, and both have the same constant drag coefficient. The liquid continues to fill the span while they move.

Deflections $w$ are counted positive towards the liquid-filled slot. The symbol $p$ denotes gas pressure minus liquid pressure, so a positive $p$ pulls the tiers together.

### 2. Capillary pull at a given gap

The meniscus faces along $y$. In the lumped model it is straight along $x$, so its curvature lies in the $y$–$z$ plane. A uniform pressure difference gives a uniform curvature, and the meniscus is therefore a circular arc of some radius $r$.

Put $z=0$ halfway between the plates and write the arc as

$$
y=r-\sqrt{r^2-z^2}.
$$

At the upper plate, $z=h/2$, the tangent of the angle between the arc and the plate is

$$
\frac{dz}{dy}=\frac{\sqrt{r^2-h^2/4}}{h/2}.
$$

This angle is the contact angle $\theta$. Setting the expression equal to $\tan\theta$ gives $h/2=r\cos\theta$. The Young–Laplace law for a surface curved in one direction is $p=S/r$, and hence

$$
p=\frac{2S\cos\theta}{h}. \tag{1}
$$

The pull grows as the gap closes. This feedback is what makes a sudden collapse possible.

### 3. Bending at a given pull

**Rigidity.** Measure $\zeta$ from the midplane of one tier. Bending produces the strain $\varepsilon_x=-\zeta w''$. Since nothing varies along $y$, $\varepsilon_y=0$, and the thin-plate premise sets $\sigma_z=0$. Hooke's law then gives

$$
0=\varepsilon_y=\frac{\sigma_y-\nu\sigma_x}{E}
\quad\Rightarrow\quad \sigma_y=\nu\sigma_x,
$$

$$
\varepsilon_x=\frac{\sigma_x-\nu\sigma_y}{E}=\frac{1-\nu^2}{E}\,\sigma_x .
$$

The elastic energy per unit area of tier is $\tfrac12\int\sigma_x\varepsilon_x\,d\zeta=\tfrac12D\,w''^2$, with

$$
D=\frac{E}{1-\nu^2}\int_{-t/2}^{t/2}\zeta^2\,d\zeta
=\frac{Et^3}{12(1-\nu^2)} .
$$

**Equilibrium equation.** Under a fixed uniform pull $p$, the potential energy per unit length along $y$ is

$$
\Pi[w]=\int_0^L\left(\tfrac12D\,w''^2-p\,w\right)dx .
$$

Vary $w$ by $\delta w$ and integrate the bending term by parts twice. The boundary terms vanish because the clamps impose $\delta w=\delta w'=0$. What remains is

$$
\delta\Pi=\int_0^L\left(D\,w''''-p\right)\delta w\,dx=0
\quad\Rightarrow\quad D\,w''''=p .
$$

**Solution.** The polynomial

$$
w(x)=\frac{p}{24D}\,x^2(L-x)^2 \tag{2}
$$

has double zeros at both ends, so it satisfies all four clamp conditions. The coefficient of $x^4$ in $x^2(L-x)^2$ is 1, so the fourth derivative of that product is 24 and the equilibrium equation holds too.

At midspan $x^2(L-x)^2=L^4/16$. The midspan deflection $w_0$ is therefore

$$
w_0=\frac{pL^4}{16\cdot24\,D}=\frac{p}{k},
\qquad
k=\frac{32Et^3}{(1-\nu^2)L^4}. \tag{3}
$$

The lumped stiffness $k$ is a pressure per unit midspan deflection.

### 4. Coupling the two tiers

Let the midspan deflections of the lower and upper tier be $w_1$ and $w_2$. The gap is $h=g-w_1-w_2$, and both tiers feel the same $p$. With drag coefficient $c>0$, the lumped equations of motion are

$$
c\,\dot w_1=p-kw_1,\qquad c\,\dot w_2=p-kw_2 .
$$

Their difference obeys $c(\dot w_1-\dot w_2)=-k(w_1-w_2)$. It starts at zero and stays there, so the tiers move symmetrically. An initial difference would decay exponentially for as long as the tiers stay apart.

Define the closed fraction of the gap,

$$
u=\frac{w_1+w_2}{g},\qquad h=g(1-u).
$$

Flat tiers have $u=0$, and contact at midspan means $u=1$. Add the two equations of motion, divide by $kg$ and insert (1):

$$
\frac ck\,\dot u=\frac{2p}{kg}-u=\frac{\Lambda}{1-u}-u\equiv F(u), \tag{4}
$$

where

$$
\Lambda=\frac{4S\cos\theta}{kg^2}
=\frac{(1-\nu^2)\,S\cos\theta\,L^4}{8Et^3g^2}. \tag{5}
$$

The dimensionless number $\Lambda$ compares capillary pull with bending stiffness. It contains every parameter that decides between an open and a closed slot.

### 5. When can the tiers stop before contact?

Equilibrium requires $F(u)=0$, that is,

$$
u(1-u)=\Lambda . \tag{6}
$$

Completing the square in (4) shows the sign of the motion directly:

$$
F(u)=\frac{\left(u-\tfrac12\right)^2+\Lambda-\tfrac14}{1-u}.
$$

There are three cases.

**Case $\Lambda<\tfrac14$.** Equation (6) has two roots,

$$
u_\pm=\frac{1\pm\sqrt{1-4\Lambda}}{2}.
$$

The motion starts at $u=0$ with $F(0)=\Lambda>0$. $F$ remains positive up to $u_-$ and is negative between $u_-$ and $u_+$. The tiers therefore approach $u_-$ and do not pass it.

The slope at an equilibrium confirms the stability. Differentiating $F$ and using (6) gives

$$
F'(u)=\frac{\Lambda}{(1-u)^2}-1=\frac{2u-1}{1-u}.
$$

This is negative at $u_-<\tfrac12$ and positive at $u_+>\tfrac12$. The first state is stable and the second is unstable. A disturbance that closes the slot beyond $u_+$ leads to contact even when the span satisfies the criterion.

**Case $\Lambda>\tfrac14$.** For every $u$ between 0 and 1, the square is non-negative and $1-u\le1$, so

$$
F(u)\ge\Lambda-\tfrac14>0 .
$$

The slot keeps closing and reaches contact within a time of at most $(c/k)/(\Lambda-\tfrac14)$.

**Case $\Lambda=\tfrac14$.** The two equilibria merge at $u=\tfrac12$. There $F$ is zero, but it is positive on both sides, so any small extra closure grows. This state is not stable, which is why the inequality is strict.

The condition for a stable open slot is thus $\Lambda<\tfrac14$. Inserting (5),

$$
\frac{(1-\nu^2)\,S\cos\theta\,L^4}{8Et^3g^2}<\frac14
\quad\Longleftrightarrow\quad
L^4<\frac{2Et^3g^2}{(1-\nu^2)\,S\cos\theta}=L_c^4 ,
$$

which is the stated limit.

### 6. What the result says about a layout

**Closure below the limit.** Equation (5) makes $\Lambda$ proportional to $L^4$, and $\Lambda=\tfrac14$ at $L=L_c$. Hence $4\Lambda=(L/L_c)^4$, and the stable closed fraction is

$$
u_-=\frac12\left[1-\sqrt{1-\left(\frac{L}{L_c}\right)^4}\,\right]. \tag{7}
$$

As $L$ approaches $L_c$ from below, the closed fraction approaches one half. Each tier has then moved by $g/4$. The slot loses stability while half of it is still open.

**Why two flexible tiers matter.** Suppose one tier were rigid. The gap would be $h=g-w_0$, and with $v=w_0/g$ the balance $kw_0=2S\cos\theta/h$ would read

$$
v(1-v)=\frac{2S\cos\theta}{kg^2}=\frac{\Lambda}{2}.
$$

Stability would require $\Lambda<\tfrac12$, so the permitted $L^4$ would double. Letting the second tier bend reduces the span limit by a factor $2^{1/4}$.

**Scaling.** The limit varies as

$$
L_c\propto t^{3/4}\,g^{1/2}\,(S\cos\theta)^{-1/4}.
$$

If $t$ and $g$ both shrink by a factor $s<1$ with the materials unchanged, $L_c$ shrinks by $s^{5/4}$, which is smaller than $s$. To keep the same ratio $L/L_c$, the clear distance between pillar rows must then also be multiplied by $s^{5/4}$.

### 7. What the lumped gap and the line clamps do

**Midspan gap or mean gap.** Premise 4 uses the narrowest gap in the span. A different closure follows from moving a meniscus of unchanged shape by $dy$ along the strip while the deflection profile is held fixed. The wetted area grows by $2L\,dy$ at small slopes. By Young's equation this lowers the surface energy by $2LS\cos\theta\,dy$. Balancing it against the pressure work $p\,L\langle h\rangle\,dy$ gives

$$
p=\frac{2S\cos\theta}{\langle h\rangle},
$$

where $\langle h\rangle$ is the gap averaged over $x$. Integrating (2) gives a mean deflection of $\tfrac{8}{15}w_0$, so $\langle h\rangle=g(1-\tfrac{8}{15}u)$. Equation (6) is replaced by

$$
u\left(1-\tfrac{8}{15}u\right)=\Lambda .
$$

The left side has its maximum, $\tfrac{15}{32}$, at $u=\tfrac{15}{16}$, which is before contact. This closure would multiply the permitted $L^4$ by $\tfrac{15}{8}$. Of the two closures, the midspan one gives the shorter span.

**Rows of separate pillars.** The line clamp acts in the other direction. Compare the strip with a tier that is held on parts of the same rows, under the same uniform $p$. Every deflection allowed for the strip is also allowed for the tier on separate pillars, so the minimum potential energy of that tier is no higher. For a linear elastic plate the minimum equals $-\tfrac12p$ times the integral of $w$ over the area. The mean deflection on separate pillars is therefore at least that of the strip. The boxed limit belongs to rows that clamp the tier continuously, and it is not a guaranteed bound for widely spaced pillars within a row.

### 8. Numerical illustration: a wide staircase region

Take a model staircase with tiers of thickness $t=$ 25 nm and slots of height $g=$ 30 nm. The assumed oxide parameters are $E=$ 70 GPa and $\nu=$ 0.17. The model rinse liquid has an assumed surface tension $S=$ 0.07 N/m and an assumed contact angle $\theta=$ 30°. The pillar rows are treated as line clamps.

The boxed formula gives

$$
L_c=\left[\frac{2Et^3g^2}{(1-\nu^2)S\cos\theta}\right]^{1/4},
$$

which is 428 nm for this model. Compare two candidate clear spans between pillar rows:

| Clear span $L$ (nm) | $\Lambda$ from (5) | Outcome in the model |
|---|---|---|
| 350 | 0.112 | stable open slot |
| 600 | 0.969 | collapse |

For the shorter span, (7) gives a closed fraction $u_-=$ 0.129. Each tier bends by 1.93 nm at midspan, and the remaining gap is 26.1 nm. By (1), the capillary pull is then 4.64 MPa.

The longer span exceeds the limit. To keep it open with the same tiers, slot height and contact angle, the surface tension would have to satisfy

$$
S<\frac{2Et^3g^2}{(1-\nu^2)\,L^4\cos\theta},
$$

which means a value below 0.0181 N/m. With the original liquid, the pillar rows must instead be placed so that their clear distance is below 428 nm.